\section*{Comparing half-magnetoresistance voltages from I/V and dI/dV}

\section*{Question}

I am comparing two CoFeB/MgO/CoFeB tunnel junctions. Both have a zero-bias magnetoresistance of 150\,\%. For junction A, I measured the current at each bias, took $R=V/I$ in the parallel and antiparallel states, and found that the magnetoresistance drops to half its zero-bias value at 0.60\,V. For junction B, I was given lock-in data, so $R=dV/dI$, and there the half value is reached at 0.40\,V. In both junctions the parallel $dI/dV$ is nearly flat, and the antiparallel one climbs roughly in a straight line with bias.

I concluded that A holds its magnetoresistance to higher bias than B. A colleague says that I can't compare the two numbers. Surely a resistance is a resistance? If they do differ, is there a conversion factor?

\section*{Answer}

Your colleague is right, and for the curves you describe the ranking reverses. The two resistances agree at zero bias, but away from it they answer different questions: $V/I$ depends on everything the conductance has done between zero and $V$, while $dV/dI$ depends on the conductance at $V$ alone.

\subsection*{Two readings of the same junction}

Take $V\ge 0$ as the voltage across the junction itself, and assume that the curves are symmetric in bias and that the magnetic states do not change during the sweep. Write $G=dI/dV$, with subscripts P and AP for the two states. Since $I(0)=0$,
\begin{equation}
\frac{I(V)}{V}=\frac1V\int_0^V G(u)\,du .
\label{eq:average}
\end{equation}
The dc conductance is the average of the differential conductance over the interval from 0 to $V$.

Define the magnetoresistance as $(R_{AP}-R_P)/R_P=R_{AP}/R_P-1$, with both resistances taken at the same bias. Resistance is the inverse of conductance, so the two readings are
\begin{equation}
T_{\rm diff}(V)=\frac{G_P(V)}{G_{AP}(V)}-1,\qquad
T_{\rm dc}(V)=\frac{I_P(V)}{I_{AP}(V)}-1 .
\end{equation}
As $V\to0$ the average in \eqref{eq:average} tends to $G(0)$, so both readings start from the same value $T_0$. Call the biases at which they reach $T_0/2$ $V_{\rm diff}$ and $V_{\rm dc}$.

\subsection*{The straight-line case}

Now put in what you observe: a constant $G_P$ and
\begin{equation}
G_{AP}(V)=G_A\left(1+\frac{V}{V_1}\right),\qquad \frac{G_P}{G_A}=1+T_0 ,
\label{eq:line}
\end{equation}
where $V_1$ is the bias that doubles the antiparallel conductance. Integrating and dividing by $V$ gives
\begin{equation}
\frac{I_{AP}(V)}{V}=\frac{G_A}{V}\left(V+\frac{V^2}{2V_1}\right)
=G_A\left(1+\frac{V}{2V_1}\right)=G_{AP}(V/2).
\end{equation}
The average of a straight line is its value at the midpoint. The parallel conductance is constant, so its average equals its value anywhere. Therefore
\begin{equation}
T_{\rm dc}(V)=T_{\rm diff}(V/2)
\label{eq:stretch}
\end{equation}
along the whole curve: the dc curve is the differential curve stretched by two along the voltage axis.

For the half voltage itself, set $T_{\rm diff}=T_0/2$:
\begin{align}
\frac{1+T_0}{1+V_{\rm diff}/V_1}&=1+\frac{T_0}{2},\\
\frac{V_{\rm diff}}{V_1}&=\frac{1+T_0}{1+T_0/2}-1=\frac{T_0/2}{1+T_0/2}=\frac{T_0}{2+T_0}.
\end{align}
By \eqref{eq:stretch}, the dc reading reaches the same value at twice this bias:
\begin{equation}
V_{\rm diff}=\frac{T_0}{2+T_0}\,V_1,\qquad V_{\rm dc}=2V_{\rm diff}.
\label{eq:result}
\end{equation}
For small $T_0$, $V_{\rm diff}\approx T_0V_1/2$; for large $T_0$ it approaches $V_1$. A half voltage thus depends on $T_0$ as well as on the slope of the conductance, but the factor of two does not depend on either.

\subsection*{Your two junctions}

Junction A has $T_0=1.5$ and $V_{\rm dc}=0.60$\,V, so $V_{\rm diff}=0.30$\,V and $V_1=0.30\times3.5/1.5=0.70$\,V. Junction B has $V_{\rm diff}=0.40$\,V, so $V_1=0.933$\,V and $V_{\rm dc}=0.80$\,V, provided its straight line continues to 0.80\,V. Compared like with like, B is better: 0.40 against 0.30\,V in $dI/dV$, or 0.80 against 0.60\,V in $I/V$.

To see the difference in currents, suppose that A has a parallel resistance-area product of 10\,k$\Omega\,\mu$m$^2$ and an area of 4\,$\mu$m$^2$. Then $R_P=2500\,\Omega$, $G_P=400\,\mu$S and $G_A=400/2.5=160\,\mu$S. At 0.60\,V,
\begin{align}
I_P&=400\times0.60=240\ \mu{\rm A},\\
I_{AP}&=160\left(0.60+\frac{0.60^2}{2\times0.70}\right)=137.1\ \mu{\rm A},
\end{align}
so $T_{\rm dc}=240/137.1-1=75\,\%$, half of 150\,\%. At the same bias the antiparallel $dI/dV$ is already 297.1\,$\mu$S, and $T_{\rm diff}=400/297.1-1=34.6\,\%$. Conversely, at 0.30\,V the differential reading is 75\,\% while the dc reading is still 105.9\,\%. A circuit that applies a fixed voltage and senses the total current sees the dc value; one that senses a small modulation about that voltage sees the differential value.

The normalization must match too. If you divide by $R_{AP}$ instead of $R_P$, the differential reading is $1-G_{AP}/G_P=(T_0-V/V_1)/(1+T_0)$, which halves at $V=T_0V_1/2$. For A that is 0.525\,V, and 1.05\,V for dc if the line were to extend so far. The factor of two survives, but the voltages themselves change.

\subsection*{When the factor is not two}

A constant $G_P$ is sufficient but not necessary. If $G_P$ is also a straight line in $V$, its average is also its midpoint value, and \eqref{eq:stretch} still holds. With A's antiparallel line and a $G_P$ that doubles at 3\,V, the half voltages become 0.45 and 0.90\,V.

What matters is the shape. Keep $G_P$ constant and let $G_{AP}=G_A[1+(V/V_1)^n]$ with $n>0$. Its average is
\begin{equation}
\frac{I_{AP}}{V}=G_A\left[1+\frac{1}{n+1}\left(\frac{V}{V_1}\right)^n\right].
\end{equation}
Both readings halve when their bracket reaches $1+T_0/(2+T_0)$, so $V_{\rm dc}^n/(n+1)=V_{\rm diff}^n$ and
\begin{equation}
\frac{V_{\rm dc}}{V_{\rm diff}}=(n+1)^{1/n}.
\end{equation}
This is 2.25 for $n=1/2$, 2 for a line and $\sqrt3\approx1.73$ for a parabola. More generally, with constant $G_P$ and a steadily rising $G_{AP}$, the average lies below the end value, so the dc reading reaches half at a higher bias, if it gets there at all.

Among polynomials, the midpoint rule singles out the straight line. A term $c_jV^j$ in $G$ has average $c_jV^j/(j+1)$ and midpoint value $c_jV^j/2^j$. These agree for $j=0$ and $j=1$. For $j\ge2$, $2^j>j+1$: it is true at $j=2$, and doubling the left side outpaces adding one to the right. Such terms must therefore vanish if the rule is to hold at every bias.

The range is easy to overlook. The line must continue to $V_{\rm dc}$; seeing it up to $V_{\rm diff}$ is not enough. Suppose the rise stops at $V_s$, with $V_{\rm diff}<V_s<2V_{\rm diff}$, and $G_{AP}$ is constant beyond. For $V>V_s$ the average rise, in units of $G_A/V_1$, is
\begin{equation}
\frac1V\left[\frac{V_s^2}{2}+V_s(V-V_s)\right]=V_s-\frac{V_s^2}{2V}.
\end{equation}
The half value requires this to equal $V_{\rm diff}$, so
\begin{equation}
V_{\rm dc}=\frac{V_s^2}{2(V_s-V_{\rm diff})}.
\end{equation}
This exceeds $2V_{\rm diff}$ because $V_s^2-4V_{\rm diff}V_s+4V_{\rm diff}^2=(V_s-2V_{\rm diff})^2>0$. If A's line stopped at $V_s=0.40$\,V, its dc half voltage would be $0.16/0.20=0.80$\,V, a ratio of 2.67. If it stopped at $V_{\rm diff}$ itself, the average would approach the required value without reaching it, and there would be no dc half voltage.

\subsection*{Room temperature rounds the cusp}

A conductance linear in $|V|$ has a sharp corner at zero bias, which temperature rounds. A simple model shifts the bias by two independent thermal energies $a$ and $b$, one from each electrode, both distributed as $-f'$, where $f$ is the Fermi function. Measure energies in volts and let $\theta=kT/e$. Since $|x|=2\max(x,0)-x$ and $a-b$ has zero mean, the smeared cusp is $S(V)=2M-V$, where $M$ is the mean of $\max(V+a-b,0)$. That maximum is the length of the interval of $\varepsilon$ with $b<\varepsilon<V+a$, so
\begin{equation}
M=\int[1-f(\varepsilon)]\,f(\varepsilon-V)\,d\varepsilon
=\int\frac{f(\varepsilon-V)-f(\varepsilon)}{1-e^{-V/\theta}}\,d\varepsilon
=\frac{V}{1-e^{-V/\theta}} .
\end{equation}
The second form follows from $1-f(\varepsilon)=e^{\varepsilon/\theta}f(\varepsilon)$, and the last from the area $V$ between two Fermi steps displaced by $V$. Hence
\begin{equation}
S(V)=V\,\frac{1+e^{-V/\theta}}{1-e^{-V/\theta}}=V\coth\frac{V}{2\theta},\qquad S(0)=2\theta .
\end{equation}

Hold $T_0$ and $V_1$ fixed and replace $V$ in \eqref{eq:line} by $S(V)-2\theta$. At 300\,K, $2\theta=51.7$\,mV. Well above $\theta$, $S\approx V$, so $V_{\rm diff}$ rises by about $2\theta$, to 0.352\,V. The average of $S$ is about $V/2$, so $V_{\rm dc}$ rises by nearly twice as much, to 0.697\,V. The ratio is 1.98: the half voltages move by about a sixth, but their ratio hardly changes.

\subsection*{Barrier curvature and the real device}

Bias also makes the barrier easier to cross. Consider only electrons at normal incidence. For barrier height $\varphi$, thickness $d$ and effective mass $m$, their tunnelling probability at energy $E$ from the mean Fermi level is roughly $\exp[-2d\sqrt{2m(\varphi-E)}/\hbar]$. Expanding the exponent to first order in $E$ gives a factor $e^{\alpha E}$ with $\alpha=d\sqrt{2m/\varphi}/\hbar$. Integrating over the bias window, with $E$ in eV,
\begin{equation}
I\propto\int_{-V/2}^{V/2}e^{\alpha E}dE=\frac{2}{\alpha}\sinh\frac{\alpha V}{2},\qquad
\frac{G(V)}{G(0)}=\cosh\frac{\alpha V}{2}.
\end{equation}
With illustrative values $\varphi=3$\,eV, $d=2$\,nm and $m=0.4$ electron masses, $\alpha=3.74$\,V$^{-1}$, and the conductance grows by a factor of 1.70 at 0.60\,V. Keeping the barrier's tilt and the full square root gives 1.79.

Suppose this growth multiplies both magnetic states equally. It then cancels from $T_{\rm diff}$, leaving $V_{\rm diff}=0.30$\,V. In the dc currents, however, it gives extra weight to the high-bias end of the average, where the antiparallel conductance is larger. With the fuller barrier calculation, $V_{\rm dc}$ falls to 0.55\,V and the ratio to 1.84. If the growth acted differently on the two states, $V_{\rm diff}$ would move as well.

These numbers show the direction of the effect, not its size in A. A simple rectangular barrier with these values would have a resistance-area product roughly ten thousand times the 10\,k$\Omega\,\mu$m$^2$ assumed above. Since $\alpha$ grows as $\varphi$ falls, a lower barrier of the same thickness would curve the conductance more and bring the ratio down further.

For comparison with real devices, a room-temperature magnetoresistance of 100--200\,\% and a dc half voltage of around half a volt are roughly typical of CoFeB/MgO junctions. The straight line is a description of your data over a limited range, not a law for these devices. Their antiparallel conductance can rise steeply near zero bias and then bend over, which pushes the ratio above two; the 0.40\,V cut-off above is one example, and a cut-off between 0.30 and 0.40\,V would give a larger ratio, while one below 0.30\,V would leave neither reading a half voltage. Their parallel conductance is generally much less bias dependent than the antiparallel one, and the simple barrier does not reproduce this: it makes $G_P$ rise by about 80\,\% at 0.60\,V for 3\,eV, and four- to fivefold for the roughly 1\,eV barrier that would give 10\,k$\Omega\,\mu$m$^2$. A nearly flat measured $G_P$ therefore means that this correction is much smaller in your junctions than the model suggests; check your own $G_P$.

The assumed 10\,k$\Omega\,\mu$m$^2$ suits spectroscopy and is far above the values used in memory cells, which are of order 10\,$\Omega\,\mu$m$^2$. At 0.60\,V it gives a parallel current density of 0.006\,MA/cm$^2$, against a rough spin-torque switching scale of 1\,MA/cm$^2$. At 10\,$\Omega\,\mu$m$^2$ the same voltage would drive 6\,MA/cm$^2$ in the parallel state and 3.4\,MA/cm$^2$ in the antiparallel one, which might not survive the sweep. The field in 2\,nm of MgO is 3.0\,MV/cm, against a rough breakdown field of 10\,MV/cm. For the assumed 10\,k$\Omega\,\mu$m$^2$, the parallel state at 0.60\,V dissipates $V^2/(RA)=3.6\times10^7$\,W/m$^2$. If this heat flows straight down through 100\,nm of oxide with a thermal conductivity of 1.4\,W/(m\,K), it warms the junction by about 3\,K. With the same junction, whose $R_P$ is 2500\,$\Omega$, a two-terminal measurement with 50\,$\Omega$ of leads would raise both half voltages by about 1\,\%.

\subsection*{What to do with your data}

You do not need the factor of two if you have the full curves. Invert B's $dV/dI$ to get $G=dI/dV$, integrate $G$ over the junction voltage from zero bias in each magnetic state, as in \eqref{eq:average}, and form $I_P/I_{AP}-1$. That gives B's dc half voltage whatever the shape of the curves, as long as the data extend far enough and the lock-in modulation is small enough not to blur the cusp at zero bias, which would lower the measured $T_0$. If all you have is the quoted 0.40\,V, then 0.80\,V is a reasonable conversion on the condition that both conductances are straight lines up to 0.80\,V.

\section*{Calculated quantities}
\begin{verbatim}
zero-bias TMR: 150 %
V1 (AP conductance doubles): 0.70 V
RA product, P state: 10 kohm um^2; area: 4 um^2
R_P: 2500 ohm; zero-bias R_AP: 6250 ohm
G_P: 400 uS; zero-bias G_AP: 160 uS
differential half voltage: 0.3000 V
dc half voltage: 0.6000 V
ratio dc/differential: 2.000000
at 0.30 V: I_P 120.0 uA, I_AP 58.3 uA
at 0.30 V: dI/dV in AP 228.6 uS
at 0.30 V: I/V in AP 194.3 uS
at 0.30 V: dc TMR 105.9 %
at 0.30 V: differential TMR 75.0 %
at 0.60 V: I_P 240.0 uA, I_AP 137.1 uA
at 0.60 V: dI/dV in AP 297.1 uS
at 0.60 V: I/V in AP 228.6 uS
at 0.60 V: dc TMR 75.0 %
at 0.60 V: differential TMR 34.6 %
R_AP-normalized: diff 0.5250 V, dc 1.0500 V
G_P also linear (doubles at 3 V): diff 0.4500 V, dc 0.9000 V
rise as |V|^0.5: ratio dc/differential 2.2500
rise as |V|^1.0: ratio dc/differential 2.0000
rise as |V|^2.0: ratio dc/differential 1.7321
rise as |V|^3.0: ratio dc/differential 1.5874
rise stops at 0.40 V: dc half voltage 0.8000 V
rise stops at 0.40 V: ratio 2.667
junction B: differential 0.40 V, V1 0.9333 V, dc 0.8000 V
temperature: 300 K; kT/e: 25.85 mV
cusp rounding 2kT/e: 51.7 mV
thermal rounding: diff 0.3517 V, dc 0.6971 V
thermal rounding: ratio 1.982
barrier: 3.0 eV, 2.0 nm, mass 0.4 m_e
barrier alpha: 3.741 1/V
barrier factor at 0.30 V: 1.178
barrier factor at 0.60 V: 1.793
cosh estimate at 0.60 V: 1.699
barrier curvature: diff 0.3000 V, dc 0.5514 V
barrier curvature: ratio 1.838
leads 50 ohm: diff 0.3029 V, dc 0.6069 V
leads 50 ohm: ratio 2.0034
oxide below: 100 nm, 1.4 W/(m K)
P-state heating at dc half voltage: 2.6 K
MgO field at dc half voltage: 3.0 MV/cm
P-state current density there: 0.0060 MA/cm^2
\end{verbatim}
